Notes: counting bond constraints in SiOCH with terminal methyl groups

Question and conventions

I want to know whether the network of a methylated silica film is held rigid by its bonds, and where its interface with a nitride cap falls on the same scale. My coordination r counts covalent bonds at an atom. A constraint is a bond length or a bond-angle coordinate held fixed to first order in the displacements.

The claim has four parts.
(a) An atom with r ≥ 2 carries r/2 stretching and 2r − 3 bending constraints. An atom with r = 1 carries 1/2 and 0.
(b) With no onefold atoms and all angles fixed, constraints balance freedoms at mean coordination 12/5 = 2.4.
(c) SiO₂, of mean coordination 8/3, has 3 constraints per atom if the angle at O is free. Si₃N₄, of mean coordination 24/7, has 39/7 and is overconstrained.
(d) An interface gets a mean coordination N_av by averaging over its atoms, and this is compared with the level N_av = 3.

The special rule for r = 1 matters here, because 2r − 3 would give a hydrogen atom −1 bending constraints.

My model film: a fraction y of the Si atoms carries one CH₃ group each, with 0 ≤ y ≤ 1. All other Si bonds go to bridging O. There are 4 − y Si–O bonds per Si, hence 2 − y/2 O atoms. I call the film without its methyl groups the skeleton. It has 3 − y/2 atoms per Si.

I define the balance B as freedoms minus constraints. By the rank–nullity theorem B = F − S, where F is the number of independent motions that violate no constraint (floppy modes) and S is the number of redundant constraints. So B > 0 proves that floppy modes exist, and B < 0 proves that redundant constraints exist. At B = 0 the network is rigid if its constraints are independent. I take a large sample, so that the six motions of the whole body, divided by the number of atoms, tend to zero.

Route A: points held by lengths and angles

Step A1, one atom. Every bond length is one constraint shared by two atoms, which gives r/2 per atom. The r bond directions at an atom need 2r numbers. Turning all of them together changes no angle, and for directions not all on one line this removes 3 numbers. The shape of the bond star therefore has 2r − 3 coordinates, for r ≥ 2. A single direction has no shape, so r = 1 gives 0.

A check at r = 4: a tetrahedral centre has six angles, but the rule says five constraints. With unit vectors u₁ to u₄ along the bonds, the sum of all six products uᵢ·uⱼ is (|u₁ + u₂ + u₃ + u₄|² − 4)/2. The vector sum is zero in the tetrahedron, so the first-order change of this expression vanishes. That is one linear relation among six angle changes, and five remain independent.

Step A2, the threshold. For r ≥ 2 the total is r/2 + 2r − 3 = 5r/2 − 3. For r = 1 this expression gives −1/2, while the correct value is 1/2, so each onefold atom needs a correction of +1. With ⟨r⟩ the mean coordination and x₁ the fraction of onefold atoms,

n = 5⟨r⟩/2 − 3 + x₁ constraints per atom.

An atom has 3 freedoms. Setting n = 3 gives ⟨r⟩ = 12/5 − 2x₁/5, which is 12/5 when x₁ = 0.

Step A3, the two parent films. Si has 2 + 5 = 7 constraints. O has 1 + 1 = 2, or 1 when its angle is free. N has 3/2 + 3 = 9/2.
SiO₂, O angle free: (7 + 2·1)/3 = 3.
SiO₂, O angle fixed: (7 + 2·2)/3 = 11/3.
Si₃N₄: (3·7 + 4·9/2)/7 = 39/7 = 5.57.

Step A4, the methyl group. Adding CH₃ to a threefold Si brings four atoms and 12 freedoms. It also brings one Si–C length, three C–H lengths, five bending constraints at C and two more at Si, 11 in all. So each methyl group adds +1 to B. The motion behind this is the turning of the three H atoms about the Si–C axis, which changes none of the listed lengths and angles.

Step A5, the skeleton. With the methyl groups removed, a fraction y of the Si atoms is threefold with 9/2 constraints, and the rest have 7. If all O angles are free, the constraints per Si are

7(1 − y) + 9y/2 + (2 − y/2) = 9 − 3y,

against 3(3 − y/2) = 9 − 3y/2 freedoms. The difference is B = 3y/2. If a fraction q of the O angles is fixed, each adds one constraint:

B_skeleton = 3y/2 − q(2 − y/2).

This vanishes at q* = 3y/(4 − y). At y = 0 the balance needs every O angle free. At y = 1 it needs every O angle fixed, and the skeleton SiO₃⸝₂ then has mean coordination 12/5, in agreement with A2. The whole film has B = B_skeleton + y, the last term being the methyl rotations.

Step A6, the interface. Let layer i have aᵢ atoms per area of mean coordination rᵢ. Then N_av = Σaᵢrᵢ / Σaᵢ. For skeleton and nitride atoms, none of them onefold, linearity of the count gives n = 5N_av/2 − 3 − u, where u is the number of freed O angles per atom. At N_av = 3 this is 9/2 − u. Since u cannot exceed the fraction of O atoms, u ≤ 1 and n ≥ 7/2. The level N_av = 3 thus lies on the overconstrained side, and it must not be confused with 3 constraints per atom.

Route B: rigid bodies and joints

Here I do not list angles. I count how bodies can move.

Step B1, the joint. Each atom with r ≥ 2, together with its rigid star of bond directions, is a body with 6 freedoms. A bond of fixed length makes two stars share an axis and leaves them a relative turn about it. To count what this hinge removes, let the relative motion have angular velocity ω and velocity v at a point of the axis. Two points of the axis a distance d apart must have no relative velocity. The first demands v = 0, three conditions. The second demands ω × d = 0, with d now the vector between the points, and this adds two conditions. A hinge removes 5 freedoms.

Step B2, the threshold and the split. There are r/2 bonds per atom, so

B per atom = 6 − 5r/2,

which is zero at r = 12/5. Compared with the 3 freedoms of a point, this amounts to 3 − (6 − 5r/2) = 5r/2 − 3 constraints. To separate the two kinds, I let the bond lengths slide. Each joint then removes 4 freedoms, and B becomes 6 − 2r. The constraints left are 2r − 3, so these are the bendings, and the r/2 that disappeared are the stretchings.

A onefold atom with its single ray can spin about that ray without displacing any atom. I subtract this spin, which leaves 5 freedoms. Its balance is 5 − 5/2 = 5/2, equal to 3 point freedoms less half a stretching constraint.

Step B3, the two parent films. When the O angle is free, O is no body but a ball joint between two SiO₄ tetrahedra, and coincidence of two corners removes 3 freedoms. Per SiO₂ unit, B = 6 − 2·3 = 0, which means 3 constraints per atom. For Si₃N₄ there are 7 bodies and 12 bonds, and B = 7·6 − 12·5 = −18. The constraints per atom are 3 + 18/7 = 39/7.

Step B4, the methylated film. An O atom with a fixed angle is a body joined by two hinges, and it removes 2·5 − 6 = 4 freedoms between its tetrahedra, one more than a ball joint. The skeleton therefore has

B_skeleton = 6 − (3 + q)(2 − y/2) = 3y/2 − q(2 − y/2).

A methyl carbon is a body on one hinge and adds 6 − 5 = 1. Each H adds 5 − 5 = 0. The total per Si is again B_skeleton + y.

Step B5, the interface. In a stack each atom brings 6 freedoms and each bond removes 5. With N_av/2 bonds per atom, and u freed O angles giving back one freedom each, B per atom is 6 − 5N_av/2 + u. At N_av = 3 this is −3/2 + u, which is negative because u ≤ 1.

Numbers for a model film and its cap

I use an assumed methylated fraction y = 0.5. The skeleton balances when a fraction q* = 0.429 of the O angles is fixed. With all O angles free it has 0.750 floppy modes per Si in excess of redundant constraints, and the methyl rotations add 0.5 per Si.

For the interface I count skeleton atoms on the film side, whose mean coordination is

r_s = (8 − 2y)/(3 − y/2) = 4(4 − y)/(6 − y) = 2.55.

The model region consists of 0.5 nm of film with 40 skeleton atoms per nm³ and 0.3 nm of Si₃N₄ with 90 atoms per nm³, all four values assumed. The nitride share of the atoms is w = 0.574, and

N_av = (1 − w)r_s + 24w/7 = 3.05.

This is above the level 3. With the O angles free, the same region has 4.36 constraints per atom.

Two shares mark the scale. N_av = 3 is reached at w = 7(2 + y)/(4(8 + y)) = 0.515. The mean constraint count reaches 3 at w = 7y/(36 + y) = 0.0959, where the film's surplus 3y/(6 − y) per skeleton atom cancels the nitride's deficit 18/7 per atom. A nitride share between these two marks passes the coordination criterion while its region is already overconstrained on average.

What each route assumes

Route A assumes that bond lengths and bond-star shapes are the constraints, that they act to first order, and that the directions at an atom with r ≥ 2 do not lie on one line. For a planar threefold atom, the three bending coordinates must include the out-of-plane one.

Route B assumes that each bond star moves as a rigid body, and that bonds act as hinges and freed O atoms as ball joints. It needs no list of independent angles, but it does need the spin of onefold atoms removed by hand.

Both routes share the decision as to which O angles are free. Both give F − S, so equating the balance point with the onset of rigidity assumes independent constraints up to that point. The layer average assumes that atoms near the interface keep the coordination of their own layer. The level N_av = 3 is an adopted criterion, which neither route derives.